Late survival of one diffusing acid among random static traps

Q: An acid diffuses during a post-exposure bake and is lost at the first quencher it touches. That is first-order kinetics with a constant rate. Why should survival ever be anything but exponential in time?

A: A constant rate assumes that the acid keeps meeting the average density of traps. Static traps leave some regions empty by chance, and an acid in such a region can outlive the rest. The question is whether these rare regions win at late times.

Let the acid have diffusion constant D in unbounded three-dimensional space. Trap centres are placed independently with mean density ρ (a Poisson distribution). A trap absorbs the acid when their centres come within a, and it never moves, fills or releases. S(t) is the survival probability averaged over paths and trap positions. The problem is classical, so ħ and the electron charge and mass do not enter.

Fix the path first. Let W be the set of points within a of it, and |W| its volume. The acid survives if W holds no trap centre, which has probability exp(−ρ|W|). Hence

S(t) = E exp(−ρ|W|),   (1)

where E averages over paths. Starts on top of a trap are included; excluding them divides S by the constant exp(−4πρa³/3).

Q: Then replace |W| by its mean and the exponential is back.

A: That replacement gives a bound. The exponential function is convex, so Jensen's inequality gives S ≥ exp(−ρE|W|). To find the mean, let p(r,t) be the probability that a point at distance r from the start has been swept. Outside r = a it obeys ∂p/∂t = D∇²p, with p = 1 at r = a and p = 0 initially. Since rp obeys the one-dimensional diffusion equation,

p = (a/r) erfc[(r−a)/√(4Dt)].

With x = r−a and L = √(4Dt), the integrals ∫₀^∞ erfc(x/L)dx = L/√π and ∫₀^∞ x erfc(x/L)dx = L²/4 give

E|W| = 4πa³/3 + 4πa∫₀^∞(a+x)erfc(x/L)dx
= 4πa³/3 + 8a²√(πDt) + 4πaDt.   (2)

Multiplied by ρ, the last term grows at the Smoluchowski rate, 4πDaρ. So survival is at least as large as this mean-field law. Paths that sweep unusually little volume can make it much larger.

Q: How much larger? An empty region is itself exponentially unlikely.

A: Weigh the two costs. Suppose no trap centre lies within R+a of the start, and the acid stays within R. The first event has probability exp[−4πρ(R+a)³/3]. For the second, expand the initial value 1 in the radial modes sin(nπr/R)/r:

r = Σ (2R/nπ)(−1)^(n+1) sin(nπr/R).

Each mode decays at rate n²π²D/R², and sin(nπr/R)/r → nπ/R at the centre. Thus

P_R(t) = 2 Σ (−1)^(n+1) exp(−n²π²Dt/R²),   n = 1, 2, …   (3)

The two events are independent, so S ≥ exp[−4πρ(R+a)³/3] P_R. For R much larger than a, and Dt much larger than R², the exponent to be minimized is

f(R) = 4πρR³/3 + π²Dt/R².

Its derivative vanishes when 4πρR² = 2π²Dt/R³, so

R⁵ = πDt/(2ρ).   (4)

There the confinement cost is π²Dt/R² = 2πρR³, and

f = (4π/3 + 2π)ρR³ = (10π/3)ρR³ = c₃ρ^(2/5)(Dt)^(3/5),
c₃ = (10π/3)(π/2)^(3/5) ≈ 13.731.   (5)

Since R grows as t^(1/5), both conditions hold at late times. The neglected trap radius costs about 4πρR²a, of order t^(2/5), and the factor 2 in (3) adds a constant. Neither alters the leading term. As t^(3/5) grows more slowly than t, the Smoluchowski exponential must eventually fail.

Q: You chose a ball and asked the acid to stay in it. Another shape, or a region with a few traps left in it, might do better. A lower bound on S can't exclude that.

A: It cannot, so S must also be bounded from above with the same constant. Define

ℓ = (Dt/ρ)^(1/5),   N = ρℓ³ = Dt/ℓ² = ρ^(2/5)(Dt)^(3/5).

Fold space onto a torus of side Mℓ. Folding can make parts of W overlap but cannot enlarge it, so by (1) survival among Poisson traps on the torus is at least S.

For given traps, let λ_k and φ_k be the eigenvalues and normalized eigenfunctions of −∇² in the free region, with zero values on the traps. Averaged over a uniform start on the torus T, survival is

(1/|T|) Σ |∫φ_k|² exp(−Dtλ_k) ≤ exp(−Dtλ₁),

because Σ|∫φ_k|² is the free volume, at most |T|. Averaging over the start changes nothing once traps are averaged too. Therefore

S ≤ E exp(−Dtλ₁),   (6)

where E now averages over traps.

Q: There are infinitely many trap arrangements. How can you sum over them without losing the constant?

A: By coarse-graining. Divide the torus into (M/η)³ cells of side s = ηℓ, a number independent of t. Divide each cell into m subcells of side b ≥ 2a, where b tends to a fixed length as t grows. Call a cell closed if at least a fraction δ < 1/2 of its subcells contain a trap centre, and open otherwise.

An open cell has fewer than δm occupied subcells. With h(δ) = −δ ln δ − (1−δ)ln(1−δ), the number of ways to choose them is at most exp[mh(δ)], because

1 = Σ_k C(m,k)δ^k(1−δ)^(m−k) ≥ δ^(δm)(1−δ)^((1−δ)m) Σ_(k≤δm) C(m,k).

For each choice the other subcells, at least (1−δ)m of them, are empty. Since mb³ = s³,

P(open) ≤ exp[−(1−θ)ρs³],   θ = δ + h(δ)/(ρb³).   (7)

Cells are independent, so a given union U of open cells has probability at most exp[−(1−θ)ρ|U|]. As δ → 0, θ → 0, and this becomes the cost of emptying U completely.

Q: But a closed cell may have all its traps in one corner. Why can't the acid live in the rest of it?

A: It can for a while, but the cell is small compared with ℓ, so the acid soon finds the traps. Consider first one occupied subcell. Since b ≥ 2a, at least an octant of the trap, of volume k = πa³/6, lies inside it. Let u vanish on the trap, and write u = ū + v with ū the subcell mean. On the trap ū = −v, so kū² ≤ ∫v². A cosine expansion in the cube gives ∫v² ≤ (b²/π²)∫|∇u|². Hence

∫u² = b³ū² + ∫v² ≤ (1+b³/k)(b²/π²)∫|∇u|² = (1/κ)∫|∇u|²,

which defines κ > 0. Now take the whole closed cell, with ū and v redefined for it, and let A be its occupied subcells, so that |A| ≥ δs³. On A, ū² ≤ 2u² + 2v², and therefore δs³ū² ≤ 2∫_A u² + 2∫v². Then

∫u² = s³ū² + ∫v² ≤ (2/δ)∫_A u² + (2/δ+1)∫v²
≤ [2/(δκ) + (2/δ+1)s²/π²] ∫|∇u|².   (8)

Let u ≥ 0 be the lowest normalized mode on the torus, so ∫|∇u|² = λ₁. If λ₁ℓ² ≥ c₃, then exp(−Dtλ₁) ≤ exp(−c₃N), which is already small enough. Otherwise (8) bounds the weight of u² outside U by

ε = c₃[2/(δκℓ²) + (2/δ+1)η²/π²].   (9)

This vanishes when t → ∞ and then η → 0, at fixed δ.

Inequality (8) was tested on a lattice cell with its traps clustered in one quarter: the lowest eigenvalue was 0.01348 in lattice units, above the bound 0.00281.

Q: Small weight outside U is not zero weight. The tail of u could still spread over a large volume.

A: Cut it off. Measure lengths in units of ℓ, so that λ₁ stands for λ₁ℓ² and |U| = v_U. Put h₀ = ε^(1/4) and w = max(u−h₀, 0). Its support G = {u > h₀} has volume at most v_U + √ε, since the part outside U has volume at most ε/h₀². Cutting off does not increase ∫|∇u|². Also w² ≥ u² − 2h₀u everywhere, and ∫u ≤ M^(3/2) by the Cauchy–Schwarz inequality, so

∫w² ≥ q,   q = 1 − 2ε^(1/4)M^(3/2).   (10)

The torus must next be opened into ordinary space. Multiply w by χ = Πcos[π(x_i−y_i)/M] on the cube of side M centred at y; χ vanishes on the faces. Average over y. The mean of χ² is 1/8, and the mean of |∇χ|² is 3π²/(8M²). The cross term is ½∫∇(χ²)·∇(w²), which averages to zero. So the mean of ∫|∇(χw)|² is

(1/8)[∫|∇w|² + (3π²/M²)∫w²].

Each χw is a function in ordinary space supported on volume at most |G|. If Λ(V) is the smallest possible eigenvalue for volume V, then

λ₁ ≥ ∫|∇w|² ≥ [Λ(|G|) − 3π²/M²]∫w².   (11)

Q: And now you assume that the ball has the smallest eigenvalue.

A: That is the Faber–Krahn inequality, and it can be derived. Take a smooth f ≥ 0 with support of volume V and with critical points of zero total volume; general functions follow by approximation. Let V(z) be the volume where f > z, and A(z) the area of its boundary. Slicing space by level surfaces gives

−V′(z) = ∫dA/|∇f|,   ∫|∇f|² = ∫dz ∫|∇f|dA.

By Cauchy–Schwarz, A² ≤ ∫|∇f|dA · ∫dA/|∇f|, so

∫|∇f|² ≥ ∫ A(z)²/[−V′(z)] dz.

Replace each level set by a concentric ball of equal volume. The resulting radial function has the same V(z), hence the same ∫f² = ∫2zV(z)dz. Its gradient is constant on each level surface, so it gives equality above, with A(z) the area of the ball. If no surface of given volume has less area than a sphere, rounding cannot raise ∫|∇f|².

For that last fact, map a region of volume V onto the unit ball B by T = (T₁(x₁), T₂(x₁,x₂), T₃(x₁,x₂,x₃)). Each T_i increases with x_i and is chosen to match volume fractions: first of slabs, then of strips within a slice, then of segments within a line. The Jacobian matrix is triangular with positive diagonal and determinant |B|/V. The arithmetic mean of the diagonal is at least its geometric mean, so div T ≥ 3(|B|/V)^(1/3). Since |T| ≤ 1, the divergence theorem gives

area ≥ ∮T·n dA = ∫div T ≥ 3|B|^(1/3)V^(2/3),

with equality for a ball. (Smooth approximations cover regions for which T is not smooth.) Therefore

Λ(V) = π²[4π/(3V)]^(2/3).   (12)

A numerical search at fixed volume, started from a long box, lowered the lattice eigenvalue from 0.2570 to 0.1755. Its final shape had a mean square radius within 1% of that of a ball.

Q: Put the pieces together. I want to see where the constant comes out.

A: Restoring ℓ, Dtλ₁ becomes Nλ₁ with λ₁ in the scaled units, and ρ|U| = Nv_U. From (6), (7), (10) and (11), for q > 0,

S ≤ exp(−c₃N) + Σ_U exp{−N[(1−θ)v_U + q(Λ(v_U+√ε) − 3π²/M²)]}.

If the term in round brackets is negative, the bound still holds because λ₁ ≥ 0. Put V = v_U + √ε. The square bracket is at least

(1−θ)q[V+Λ(V)] − √ε − 3π²/M².

With V = 4πR³/3, V + Λ(V) = 4πR³/3 + π²/R², whose minimum is c₃ by (5). The number of patterns U is at most 2^((M/η)³), independent of t, so it adds nothing to the limit of −(ln S)/N. Take t → ∞, then η → 0, so that ε → 0 and q → 1, then δ → 0 and finally M → ∞. The upper and lower bounds meet:

−ln S(t) / [ρ^(2/5)(Dt)^(3/5)] → c₃ as t → ∞.   (13)

This is a statement about the logarithm. Factors multiplying S that vary more slowly than the main exponential are not determined. The trap radius a has dropped out, although it affects when the law takes over.

Q: Does a direct calculation of S show any of this?

A: It shows only the start of the approach. Take a random walk on a cubic lattice, folded onto a torus 16 sites wide, in which each new site is free with probability e⁻¹. Sampling gave −ln S ≈ 76.0 after 200 steps and 123.7 after 400. The mean-field bound at 400 steps, also sampled, is about 271, and confinement to an empty cube gives 147.30, so survival exceeds both lower bounds, as it must. The log-log slope of −ln S against time is

ln(123.7/76.0)/ln 2 ≈ 0.70,

compared with 0.85 between 10 and 20 steps. The slope is falling but has not reached 0.6. With D = 1/6 per step and ρ = 1, (5) gives 112.6 and 170.6 at 200 and 400 steps, so the sampled values are only 67% and 73% of the limiting form, and the run does not test the constant c₃. The limit rests on the proof.

Q: Now give me a resist. Does this matter in a 60 s bake?

A: Take rough values for a chemically amplified resist: D = 2 nm²/s, a = 0.5 nm, ρ = 0.05 nm⁻³, a bake at 373 K and a film 40 nm thick. Acid diffusivities vary widely with polymer, acid and temperature, so these numbers describe a regime and not a product. The steady rate is

4πDaρ = 4π × 2 × 0.5 × 0.05 = 0.628 s⁻¹.

With Dt = 120 nm², (2) gives ρE|W| = 37.70 + 1.94 + 0.03 = 39.67, or about 39.7. The empty-ball exponent is 81.5, with a best radius of 5.0 nm, so at this time the mean-field bound is much the better one. Fluctuations of |W| reduce its exponent by about ρ²Var|W|/2 ≈ 1.9, estimated from 40 simulated paths whose finite steps made the mean volume 13% too small. The estimate is then S ≈ e⁻³⁸, or roughly 10⁻¹⁶. It leaves out the higher cumulants of |W|, which could change it by an order of magnitude.

In unbounded space the two lower bounds cross at 364 s, where both exponents are about 234 and the bound on S is 10⁻¹⁰¹. This ignores the film: for an acid at a reflecting face, the half-ball discussed below crosses earlier, near 180 s, with exponents of about 115 and a bound near 10⁻⁵⁰. By then the Smoluchowski form is no longer the better bound, though the true curve may leave it earlier. Since S can only fall with time, the fraction that survives beyond the bake is no larger than S at 60 s, which is negligible even if the estimate above is wrong by several powers of ten. With these values the 3/5 tail has no practical weight in the bake. In unbounded space the exponent at the crossing depends only on ρa³, and the crossing time scales as a²/D at fixed ρa³. With D = 50 nm²/s the bounds cross at 15 s, inside the bake, at the same exponent of 234. With D = 2 nm²/s, a = 1 nm and ρ = 0.2 nm⁻³ they cross at 11 s, at an exponent of about 71.

Q: And once the empty ball dominates, is (5) accurate?

A: Fairly. The trap radius adds 4πρR²a to (10π/3)ρR³, a relative correction of 6a/(5R). It fades only as t^(−1/5). The full empty-ball exponent exceeds (5) by 6.6% at 10³ s, 2.6% at 10⁵ s and 0.4% at 10⁹ s. These figures concern the bound; they do not measure how fast S itself converges.

Q: Real quenchers move, get used up and sit in a thin film. Which of these breaks the result first?

A: At the crossing time, motion is very damaging to the empty ball. Let the traps diffuse independently at D_q = 0.02 nm²/s, 1% of the acid's value. Keeping the ball empty then adds

ρ[4π(R+a)D_q t + 8(R+a)²√(πD_q t)]

to the exponent, by (2) with the ball as the target. For R = 7.25 nm at 364 s this is 150, on top of 234. A smaller ball recovers only part of the loss, and the mean-field bound, whose exponent such slow motion raises only from about 234 to 236, is again the better one. The first term of the added cost grows linearly in t at fixed R, so the empty-ball argument no longer gives a t^(3/5) tail when the quenchers move.

Consumption matters within the bake. If acids at 0.005 nm⁻³ each use up one trap, a tenth of the traps disappear. Lowering ρ by that full amount from the start changes the mean-field exponent from 39.7 to 35.7, a factor of about 50 in the bound on S. Where acid outnumbers quencher, as it can in well-exposed resist, the single-acid model fails altogether.

Release also matters if S means being free at time t. With a thermal energy of 0.0321 eV and an assumed attempt rate of 10¹² s⁻¹, a trapped acid is expected to escape about once by 364 s if its binding energy is 1.08 eV. For any release up to that time to be rarer than the bound on tail survival, the binding would have to be about 8.6 eV. For being free at that moment, where the release rate is multiplied by the free lifetime 1/(0.628 s⁻¹) instead of by 364 s, the figure is about 8.4 eV. The 3/5 law is therefore best read as a law for the time of first capture.

Q: And the film?

A: Suppose its faces reflect the acid and hold no extra traps. A half-ball against a face has the same lowest eigenvalue as the full ball, by mirror symmetry, but half the volume to empty. The minimum of αR³ + β/R² scales as α^(2/5), so the exponent falls by the factor 2^(−2/5) = 0.758 for acids that start near a face. An acid farther away can first reach the face through an empty tube. That trip costs an amount proportional to the distance, while the saving grows as t^(3/5), so at late times acids deep in the sample gain as well.

At still later times an empty tube spanning the film thickness H is cheaper. With j₀ ≈ 2.405, the first zero of the Bessel function J₀, its cost is

πHρR² + j₀²Dt/R², with minimum 2j₀√(πHρDt).

So the exponent grows as t^(1/2), the two-dimensional power. For 40 nm the leading costs of tube and half-ball cross near 3.5 × 10⁵ s, about four days. The three-dimensional law with the constant c₃ thus needs traps that stay fixed and reflecting faces so distant that travelling to them costs more than it saves. A sample merely much thicker than the best empty ball is not enough.

Values computed for the example and the checks

```
c3, formula / numerical minimum: 13.73095 / 13.73095
small lattice, trap / path average: 0.098901 / 0.098901
small lattice, spectral upper bound: 0.128976
ball survival R=1 Dt=0.1, grid / series: 0.70710 / 0.70710
swept volume a=1 Dt=4, grid / formula: 82.814 / 82.814
closed cell eigenvalue / lower bound: 0.01348 / 0.00281
shape search, gyration relative to ball: 1.0081
eigenvalue, long box / found shape: 0.2570 / 0.1755
lattice walk, 6 steps, -ln S sampled / exact: 4.510 / 4.513
lattice walk, 10 steps, -ln S: 7.02
lattice walk, 20 steps, -ln S: 12.63
lattice walk, 100 steps, -ln S: 45.76
lattice walk, 200 steps, -ln S: 75.99
lattice walk, 400 steps, -ln S: 123.70
lattice 400 steps, box bound on -ln S: 147.30
lattice 400 steps, Jensen bound on -ln S: 271.48
lattice log-log slope, steps 10-20: 0.848
lattice log-log slope, steps 200-400: 0.703
example D: 2.0 nm^2/s; capture radius: 0.50 nm
example trap density: 0.050 nm^-3; film: 40 nm
example bake: 60 s at 373 K
rms displacement in bake: 26.83 nm
Smoluchowski steady rate: 0.6283 1/s
bake, Jensen bound on -ln S: 39.67
bake, empty-ball bound on -ln S: 81.53
bake, best empty-ball radius: 5.00 nm
bake, c3 asymptote for -ln S: 73.25
simulated / formula mean swept volume: 0.866
second-cumulant reduction of -ln S in bake: 1.91
time at which the two bounds cross: 363.9 s
at crossing, -ln S bound: 233.5
at crossing, log10 of S bound: -101.4
at crossing, empty-ball radius: 7.25 nm
t = 1e+03 s, empty-ball exponent / asymptote: 1.0663
t = 1e+05 s, empty-ball exponent / asymptote: 1.0264
t = 1e+07 s, empty-ball exponent / asymptote: 1.0105
t = 1e+09 s, empty-ball exponent / asymptote: 1.0042
trap diffusion taken for estimate: 0.020 nm^2/s
added exponent from trap motion at crossing: 150.3
acid density taken for trap consumption: 0.005 nm^-3
bake Jensen exponent if each acid uses one trap: 35.70
thermal energy: 0.03214 eV; attempt rate taken: 1e+12 1/s
binding energy for one release by crossing: 1.08 eV
binding energy for release below tail: 8.58 eV
exponent factor at a reflecting film surface: 0.7579
time at which a film-spanning tube wins: 3.485e+05 s
```
